# Why does window glass break easily if Si-O bonds are strong?: a program that tests the result

```python
"""Result under test: the work W of cutting Si-O bonds, with a Morse law
for layer separation fitted to E, gives a flaw-free strength
    sigma_th = 0.5*sqrt(E*gamma/d0)
and, with a sharp surface crack of depth a, a breaking stress
    sigma_f = sqrt(E*W/(pi*a))/Y,   W = 2*gamma.
E: Young modulus; W: work to separate unit area; gamma: W/2;
d0: spacing of bonded layers; Y: free-surface factor, found numerically.
Plane stress is used unless a correction is named. All inputs are rough
typical values for soda-lime window glass.
"""
import numpy as np
from scipy import constants as const
from scipy import sparse
from scipy.fft import dct
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse.linalg import spsolve
from scipy.special import j0

# Inputs in SI units
young = 70e9
poisson = 0.22
density = 2500.0
silica_mass_fraction = 0.72
silica_molar_mass = 60.08e-3
bond_length = 0.162e-9
bond_energy = 4.6 * const.e
layer_spacing = 0.30e-9
breaking_stress = 50e6
measured_toughness = 0.75e6
temperature = 293.0

# Areal bond density and work of separation
silicon_density = density * silica_mass_fraction * const.N_A / silica_molar_mass
bond_density = 4 * silicon_density
areal_bonds = bond_density * bond_length / 2
work = areal_bonds * bond_energy
gamma = work / 2

# Count random unit-length segments that cross the plane z = 0
rng = np.random.default_rng(7)
start = rng.uniform(-1, 1, 1_000_000)
end = start + rng.uniform(-1, 1, start.size)
crossings_per_density = 2 * np.mean(start * end < 0)
assert abs(crossings_per_density / (areal_bonds / (bond_density * bond_length)) - 1) < 0.01

# Flaw-free strength from the separation energy itself
alpha = np.sqrt(young / (2 * work * layer_spacing))
ideal_strength = 0.5 * np.sqrt(young * gamma / layer_spacing)


def morse_energy(opening):
    return work * (1 - np.exp(-alpha * opening)) ** 2


step = 1e-14
stiffness = (morse_energy(step) - 2 * morse_energy(0.0) + morse_energy(-step)) / step**2
assert abs(stiffness * layer_spacing / young - 1) < 1e-3


def peak_slope(energy):
    dx = 1e-14
    result = minimize_scalar(
        lambda s: -(energy(s * 1e-9 + dx) - energy(s * 1e-9 - dx)) / (2 * dx) / 1e9,
        bounds=(0.001, 1.0), method="bounded")
    return -result.fun * 1e9


assert abs(peak_slope(morse_energy) / ideal_strength - 1) < 1e-4
decay_length = np.sqrt(work * layer_spacing / young)
other_strength = peak_slope(
    lambda d: work * (1 - (1 + d / decay_length) * np.exp(-d / decay_length)))


# Finite elements: E = 1, Poisson ratio = 0, remote tension = 1.
# Traction-loaded plane cracks have the same K for any Poisson ratio.
def graded_nodes(h, fine_length, total_length):
    nodes = list(h * np.arange(round(fine_length / h) + 1))
    spacing = h
    while nodes[-1] < total_length:
        spacing *= 1.15
        nodes.append(nodes[-1] + spacing)
    return np.array(nodes)


def line_matrices(nodes):
    h = np.diff(nodes)

    def assemble(e00, e01, e10, e11):
        main = np.zeros(len(nodes))
        main[:-1] += e00
        main[1:] += e11
        return sparse.diags([e10, main, e01], [-1, 0, 1], format="csr")

    half = np.full(len(h), 0.5)
    return (assemble(h / 3, h / 6, h / 6, h / 3),
            assemble(1 / h, -1 / h, -1 / h, 1 / h),
            assemble(-half, half, -half, half))


def energy_release(crack, h, free_side):
    x = graded_nodes(h, 2.5, 30.0)
    y = graded_nodes(h, 0.5, 30.0)
    nx, ny = len(x), len(y)
    count = nx * ny
    mx, kx, cx = line_matrices(x)
    my, ky, cy = line_matrices(y)
    coupling = 0.5 * sparse.kron(cx, cy.T)
    matrix = sparse.bmat([
        [sparse.kron(kx, my) + 0.5 * sparse.kron(mx, ky), coupling],
        [coupling.T, sparse.kron(mx, ky) + 0.5 * sparse.kron(kx, my)]],
        format="csr")
    load = np.zeros(2 * count)
    load[count + np.arange(nx) * ny + ny - 1] = mx @ np.ones(nx)

    def stored_energy(tip):
        free = np.ones(2 * count, dtype=bool)
        free[count + np.arange(tip, nx) * ny] = False
        free[(nx - 1) * ny + np.arange(ny)] = False
        if not free_side:
            free[np.arange(ny)] = False
        index = np.flatnonzero(free)
        displacement = spsolve(matrix[index][:, index].tocsc(), load[index])
        return 0.5 * load[index] @ displacement

    tip = round(crack / h)
    # Mirror symmetry doubles the energy change; the crack change is 2*h.
    return (stored_energy(tip + 1) - stored_energy(tip - 1)) / h


release_one = energy_release(1.0, 1 / 40, False)
release_two = energy_release(2.0, 1 / 40, False)
release_edge = energy_release(1.0, 1 / 40, True)
assert abs(release_one / np.pi - 1) < 0.04
assert abs(release_two / (2 * np.pi) - 1) < 0.04
surface_factor = np.sqrt(release_edge / release_one)
coarse_factor = np.sqrt(energy_release(1.0, 1 / 20, True)
                        / energy_release(1.0, 1 / 20, False))
assert abs(coarse_factor / surface_factor - 1) < 0.01
assert surface_factor > 1.05


# Effective Morse bonds join two elastic half-planes; E = d0 = 1 here.
# Their law is fitted to Young's modulus and W. It describes the separation
# of two layers, not the stretching of one Si-O bond, which is much stiffer.
# The crack has half-length m; cosine modes enforce mirror symmetry.
def bond_row_strength(m, reduced_work):
    n = 5 * m
    modes = dct(np.eye(n), axis=0, norm="ortho")
    wave = np.pi * np.arange(n) / n
    elastic = modes.T @ ((wave / 4)[:, None] * modes)
    inverse_range = np.sqrt(1 / (2 * reduced_work))
    intact = np.arange(n) >= m
    opening = np.zeros(n)
    stress = 0.0
    stresses, peak_bonds = [], []
    for target in np.arange(0.1, 7.01, 0.1) / inverse_range:
        opening[m] = target
        converged = False
        for _ in range(40):
            factor = np.exp(-inverse_range * opening)
            traction = 2 * reduced_work * inverse_range * (factor - factor**2) * intact
            slope = 2 * reduced_work * inverse_range**2 * (2 * factor**2 - factor) * intact
            residual = elastic @ opening + traction - stress
            jacobian = elastic + np.diag(slope)
            jacobian[:, m] = -1.0
            change = np.linalg.solve(jacobian, -residual)
            stress += change[m]
            change[m] = 0.0
            opening += change
            if np.max(np.abs(residual)) < 1e-10:
                converged = True
                break
        assert converged
        stresses.append(stress)
        peak_bonds.append(traction.max())
    best = int(np.argmax(stresses))
    assert 0 < best < len(stresses) - 1
    return stresses[best], peak_bonds[best]


reduced_work = work / (young * layer_spacing)
row_results = []
for m in (20, 40, 80):
    strength, bond_stress = bond_row_strength(m, reduced_work)
    griffith = np.sqrt(reduced_work / (np.pi * m))
    # The finite range of the Morse law and the periodic row lower the load
    # by about 12, 8 and 6 percent, from the shortest crack to the longest.
    assert abs(strength / griffith - 1) < (0.08 if m == 80 else 0.15)
    assert bond_stress * young > 0.8 * ideal_strength
    row_results.append((m, strength * young, griffith * young, bond_stress * young))
assert abs(row_results[0][1] / row_results[2][1] / 2 - 1) < 0.12

# Window-glass estimate
toughness = np.sqrt(young * work)


def flaw_strength(depth):
    return toughness / (surface_factor * np.sqrt(np.pi * depth))


flaw_depth = (toughness / (surface_factor * breaking_stress)) ** 2 / np.pi
geometric_ratio = 2 / surface_factor * np.sqrt(2 * layer_spacing / (np.pi * flaw_depth))
assert abs(geometric_ratio / (breaking_stress / ideal_strength) - 1) < 1e-10
weak_fixed_modulus = bond_energy * (breaking_stress / ideal_strength) ** 2
weak_fixed_range = bond_energy * breaking_stress / ideal_strength
thermal_energy = const.k * temperature
assert max(weak_fixed_modulus, weak_fixed_range) < thermal_energy

# Penny crack: check that sqrt(1-r^2) opening gives uniform pressure.
# A small damping factor regularizes the oscillating Hankel integral.
k = np.arange(0.01, 10000, 0.02)
spectrum = (np.sin(k) - k * np.cos(k)) / k * np.exp(-0.002 * k)
for radius in (0.0, 0.3, 0.7):
    pressure_integral = np.sum(spectrum * j0(k * radius)) * 0.02
    assert abs(pressure_integral / (np.pi / 2) - 1) < 0.02
# Opening = 8*sigma*sqrt(a^2-r^2)/(pi*E_prime); divide dU by new area.
penny_energy = quad(lambda r: 0.5 * 8 / np.pi * np.sqrt(1 - r*r) * 2*np.pi*r, 0, 1)[0]
penny_release = 3 * penny_energy / (2 * np.pi)
penny_depth_factor = np.pi / penny_release

# Other effects omitted from the main estimate
plane_strain_strength_factor = 1 / np.sqrt(1 - poisson**2)
measured_depth = flaw_depth * (measured_toughness / toughness) ** 2
growth_exponent = 16.0
growth_prefactor = 1e-3
hold_time = 60.0


def lifetime(fraction):
    return (2 * flaw_depth / ((growth_exponent - 2) * growth_prefactor)
            * (fraction ** (-growth_exponent) - fraction ** (-2)))


moist_fraction = brentq(lambda f: lifetime(f) - hold_time, 0.1, 0.999)
direct_time = quad(
    lambda s: flaw_depth / (growth_prefactor
                            * (moist_fraction * np.sqrt(s)) ** growth_exponent),
    1, moist_fraction ** (-2))[0]
assert abs(direct_time / hold_time - 1) < 1e-5

print("Rough inputs for soda-lime window glass")
print(f"Young modulus: {young/1e9:.0f} GPa")
print(f"Density: {density:.0f} kg/m3")
print(f"SiO2 mass fraction: {100*silica_mass_fraction:.0f} percent")
print(f"SiO2 molar mass: {1000*silica_molar_mass:.2f} g/mol")
print(f"Si-O length: {bond_length*1e9:.3f} nm")
print(f"Si-O bond energy: {bond_energy/const.e:.1f} eV")
print(f"Layer spacing: {layer_spacing*1e9:.2f} nm")
print(f"Ordinary breaking stress: {breaking_stress/1e6:.0f} MPa")
print("Bond estimate")
print(f"Silicon number density: {silicon_density/1e27:.2f} nm^-3")
print(f"Si-O bond number density: {bond_density/1e27:.1f} nm^-3")
print(f"Bonds crossing a plane: {areal_bonds/1e18:.2f} nm^-2")
print(f"Random-segment crossing factor: {crossings_per_density:.4f} (no unit)")
print(f"Work of separation W: {work:.2f} J/m2")
print(f"Surface energy gamma: {gamma:.2f} J/m2")
print(f"Morse inverse range: {alpha/1e9:.2f} nm^-1")
print(f"Flaw-free strength, Morse law: {ideal_strength/1e9:.2f} GPa")
print(f"Flaw-free strength, other law: {other_strength/1e9:.2f} GPa")
print("Crack calculation")
print(f"Finite-element G/(pi sigma^2 a/E), a=1: {release_one/np.pi:.4f}")
print(f"Finite-element G/(pi sigma^2 a/E), a=2: {release_two/(2*np.pi):.4f}")
print(f"Free-surface factor Y: {surface_factor:.3f} (no unit)")
print(f"Bond-only toughness: {toughness/1e6:.3f} MPa m^0.5")
print(f"Flaw depth for breaking stress: {flaw_depth*1e6:.1f} um")
print(f"Breaking/flaw-free stress: {geometric_ratio:.5f} (no unit)")
for depth in (0.1e-6, 1e-6, 10e-6, 100e-6):
    print(f"Strength at depth {depth*1e6:g} um: {flaw_strength(depth)/1e6:.1f} MPa")
print("Bond row with a buried crack")
for m, strength, griffith, bond_stress in row_results:
    print(f"Half-length {m*layer_spacing*1e9:.0f} nm: load {strength/1e9:.3f} GPa")
    print(f"  Griffith {griffith/1e9:.3f}; peak bond {bond_stress/1e9:.2f} GPa")
print("If weak bonds, not flaws, were responsible")
print(f"Bond energy at fixed modulus: {weak_fixed_modulus/const.e*1000:.4f} meV")
print(f"Bond energy at fixed range: {weak_fixed_range/const.e*1000:.2f} meV")
print(f"Modulus at fixed range: {young*breaking_stress/ideal_strength/1e9:.3f} GPa")
print(f"Thermal energy at {temperature:.0f} K: {thermal_energy/const.e*1000:.2f} meV")
print("Effects omitted from the main estimate")
print(f"Plane-strain strength factor: {plane_strain_strength_factor:.4f}")
print(f"Rough measured toughness: {measured_toughness/1e6:.2f} MPa m^0.5")
print(f"Depth using that toughness: {measured_depth*1e6:.1f} um")
print(f"Buried penny/long-crack depth factor, plane strain: {penny_depth_factor:.3f}")
print(f"Moist-growth exponent, rough: {growth_exponent:.0f} (no unit)")
print(f"Growth speed at critical K, rough: {growth_prefactor*1000:.1f} mm/s")
print(f"Load duration: {hold_time:.0f} s")
print(f"Moist/inert strength: {moist_fraction:.3f} (no unit)")
print(f"Moist strength, same flaw: {moist_fraction*breaking_stress/1e6:.1f} MPa")
print("done: every assertion held")
```

Running it gives:

```
Rough inputs for soda-lime window glass
Young modulus: 70 GPa
Density: 2500 kg/m3
SiO2 mass fraction: 72 percent
SiO2 molar mass: 60.08 g/mol
Si-O length: 0.162 nm
Si-O bond energy: 4.6 eV
Layer spacing: 0.30 nm
Ordinary breaking stress: 50 MPa
Bond estimate
Silicon number density: 18.04 nm^-3
Si-O bond number density: 72.2 nm^-3
Bonds crossing a plane: 5.85 nm^-2
Random-segment crossing factor: 0.5012 (no unit)
Work of separation W: 4.31 J/m2
Surface energy gamma: 2.15 J/m2
Morse inverse range: 5.20 nm^-1
Flaw-free strength, Morse law: 11.21 GPa
Flaw-free strength, other law: 11.66 GPa
Crack calculation
Finite-element G/(pi sigma^2 a/E), a=1: 0.9943
Finite-element G/(pi sigma^2 a/E), a=2: 1.0016
Free-surface factor Y: 1.121 (no unit)
Bond-only toughness: 0.549 MPa m^0.5
Flaw depth for breaking stress: 30.5 um
Breaking/flaw-free stress: 0.00446 (no unit)
Strength at depth 0.1 um: 873.8 MPa
Strength at depth 1 um: 276.3 MPa
Strength at depth 10 um: 87.4 MPa
Strength at depth 100 um: 27.6 MPa
Bond row with a buried crack
Half-length 6 nm: load 3.531 GPa
  Griffith 4.000; peak bond 11.17 GPa
Half-length 12 nm: load 2.602 GPa
  Griffith 2.828; peak bond 10.89 GPa
Half-length 24 nm: load 1.888 GPa
  Griffith 2.000; peak bond 10.66 GPa
If weak bonds, not flaws, were responsible
Bond energy at fixed modulus: 0.0915 meV
Bond energy at fixed range: 20.52 meV
Modulus at fixed range: 0.312 GPa
Thermal energy at 293 K: 25.25 meV
Effects omitted from the main estimate
Plane-strain strength factor: 1.0251
Rough measured toughness: 0.75 MPa m^0.5
Depth using that toughness: 57.0 um
Buried penny/long-crack depth factor, plane strain: 2.467
Moist-growth exponent, rough: 16 (no unit)
Growth speed at critical K, rough: 1.0 mm/s
Load duration: 60 s
Moist/inert strength: 0.551 (no unit)
Moist strength, same flaw: 27.6 MPa
done: every assertion held
```
